# Child-law sheath thickness and narrow holes in low-pressure plasma nitridation: a numerical check

```python
# Result under test: a collisionless ion sheath with Bohm current has thickness
#   s = (sqrt(2)/3) * L * (2 V / T)**(3/4),   L = sqrt(eps0 T / (e n)),
# n = sheath-edge density (m^-3), T = electron temperature (eV),
# V = voltage across the sheath. Inside a round hole the curved sheath
# sets a smallest diameter that can hold a plasma core of edge density n.
import numpy as np
from scipy.constants import e, epsilon_0, k, m_e, atomic_mass, torr
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import jn_zeros, airy

density, te, drop = 1e16, 2.0, 500.0
mass = 28.0 * atomic_mass          # N2+ ion, rounded mass number
gas_temperature = 700.0            # K, rough
cross_section = 5e-19              # m^2, rough charge-exchange value
low_pressure, high_pressure = 1e-3, 3.0   # Torr
secondary_yield = 0.1              # electrons per ion, rough


def debye_length(n, t):
    return np.sqrt(epsilon_0 * t / (e * n))


def child_thickness(n, t, v):
    return np.sqrt(2) / 3 * debye_length(n, t) * (2 * v / t) ** 0.75


def follow_ion(n, t, v_drop, ion_mass, edge_radius=None, free_path=np.inf):
    """Integrate an ion from rest at the edge until it has crossed v_drop.
    Returns distance, transit time and impact speed. Gauss's law with a
    steady current fixes the growth of field (planar) or r*field (round)."""
    current = e * n * np.sqrt(e * t / ion_mass)

    def rates(time, state):
        x, speed, flux, potential = state
        if edge_radius is None:
            field, growth = flux, current / epsilon_0
        else:
            field = flux / (edge_radius + x)
            growth = current * edge_radius / epsilon_0
        accel = e * field / ion_mass - speed**2 / free_path
        return [speed, accel, growth, field * speed]

    def at_wall(time, state):
        return state[3] - v_drop
    at_wall.terminal = True
    sol = solve_ivp(rates, (0, 1e-3), [0, 0, 0, 0], method="DOP853",
                    events=at_wall, rtol=1e-9, first_step=1e-11,
                    atol=[1e-13, 1e-5, 1e-6, 1e-8])
    assert len(sol.t_events[0]) == 1
    end = sol.y_events[0][0]
    return end[0], sol.t_events[0][0], end[1]


# Planar sheath: trajectory integration against the formula
s = child_thickness(density, te, drop)
s_num, transit, impact_speed = follow_ion(density, te, drop, mass)
assert abs(s_num / s - 1) < 1e-6
s_light = follow_ion(density, te, drop, mass / 2)[0]
assert abs(s_light / s - 1) < 1e-6
assert abs(transit * impact_speed / (3 * s) - 1) < 1e-6
assert 4.5e-3 < s < 5.5e-3
bohm_speed = np.sqrt(e * te / mass)
current = e * density * bohm_speed
wall_field = 4 * drop / (3 * s)
assert abs(current * transit / epsilon_0 / wall_field - 1) < 1e-6
child_current = 4/9 * epsilon_0 * np.sqrt(2*e/mass) * drop**1.5 / s_num**2
assert abs(child_current / current - 1) < 1e-5

# Sheath with Boltzmann electrons and Bohm entry energy
debye = debye_length(density, te)


def inverse_slope(c):
    return 1 / np.sqrt(2 * (np.sqrt(1 + 2 * c) + np.exp(-c) - 2))


def full_thickness(c_start):
    # logarithmic variable keeps the quadrature smooth
    return debye * quad(lambda u: np.exp(u) * inverse_slope(np.exp(u)),
                        np.log(c_start), np.log(drop / te))[0]


full_one, full_tenth = full_thickness(1.0), full_thickness(0.1)


def reach_one(x, y):
    return y[0] - 1


def reach_wall(x, y):
    return y[0] - drop / te


reach_wall.terminal = True
c0 = 0.01
poisson = solve_ivp(
    lambda x, y: [y[1], 1 / np.sqrt(1 + 2 * y[0]) - np.exp(-y[0])],
    (0, 1000), [c0, np.sqrt(2 * c0**3 / 3)], method="DOP853",
    events=[reach_one, reach_wall], rtol=1e-10, atol=1e-12)
direct = debye * (poisson.t_events[1][0] - poisson.t_events[0][0])
assert abs(direct / full_one - 1) < 1e-4

# Added drop if the bias is measured from a floating wall's potential
floating = te / 2 * np.log(mass / (2 * np.pi * m_e))
balance = np.sqrt(e * te / (2 * np.pi * m_e)) * np.exp(-floating / te)
assert abs(balance / bohm_speed - 1) < 1e-10
s_floating = child_thickness(density, te, drop + floating)


# Round hole: brute-force smallest radius against the scaled equation
def hole_radius(core, n=density, t=te, v=drop):
    return core + follow_ion(n, t, v, mass, edge_radius=core)[0]


def smallest_hole(n, t, v):
    scale = child_thickness(n, t, v)
    best = minimize_scalar(lambda q: hole_radius(q * scale, n, t, v) / scale,
                           bounds=(0.3, 3.0), method="bounded",
                           options={"xatol": 1e-6})
    return best.fun * scale, best.x * scale


def turning(q, y):
    return y[1] ** 2 - 1.5 * q


turning.terminal, turning.direction = True, 1
scaled = solve_ivp(lambda q, y: [y[1], q / y[0]], (0, 50), [1, 0],
                   method="DOP853", events=turning, rtol=1e-10, atol=1e-12)
y_min, slope_min = scaled.y_events[0][0]
radius_ratio = 3 * y_min / (np.sqrt(2) * slope_min**1.5)
r_min, core_min = smallest_hole(density, te, drop)
assert abs(r_min / s / radius_ratio - 1) < 1e-5
assert abs(r_min / core_min / y_min - 1) < 1e-2   # flat minimum
d_min = 2 * r_min
small_hole = 1e-3
needed_density = density * (d_min / small_hole) ** 2
assert abs(2 * smallest_hole(needed_density, te, drop)[0]
           / small_hole - 1) < 1e-5
wide_hole = 30e-3
wide_core = brentq(lambda a: hole_radius(a) - wide_hole / 2,
                   core_min, wide_hole / 2)
wide_sheath = wide_hole / 2 - wide_core
assert wide_sheath > s

# Plasma-free narrow hole: radial Laplacian on a cell-centred grid
b = small_hole / 2
beam_density = current / (e * impact_speed)
hump = e * beam_density * b**2 / (4 * epsilon_0)
cells = 200
h = 1 / cells
r = (np.arange(cells) + 0.5) * h
inner, outer = r - h / 2, r + h / 2
outer_weight = outer.copy()
outer_weight[-1] *= 2              # wall lies half a cell away
matrix = np.diag((inner + outer_weight) / (r * h**2))
matrix -= np.diag(outer[:-1] / (r[:-1] * h**2), 1)
matrix -= np.diag(inner[1:] / (r[1:] * h**2), -1)
source = np.full(cells, e * beam_density * b**2 / epsilon_0)
assert abs(np.linalg.solve(matrix, source)[0] / hump - 1) < 1e-3
decay_number = jn_zeros(0, 1)[0]
lowest = np.sqrt(np.min(np.linalg.eigvals(matrix).real))
assert abs(lowest / decay_number - 1) < 1e-3
mouth_factor = np.exp(-decay_number * small_hole / b)


# Collisions: drag speed**2/path, with an exact Airy-function trajectory
def free_path(pressure):
    return k * gas_temperature / (pressure * torr * cross_section)


def airy_distance(time, path):
    z = (e * current / (mass * epsilon_0 * path)) ** (1 / 3) * time
    ai, _, bi, _ = airy(z)
    return path * np.log((np.sqrt(3) * ai + bi) / (2 * airy(0)[2]))


def drag_limit(path):
    factor = (0.6 * (1.5 * current / epsilon_0) ** (2 / 3)
              * (mass / (e * path)) ** (1 / 3))
    return (drop / factor) ** 0.6


path_low, path_high = free_path(low_pressure), free_path(high_pressure)
s_low, time_low, _ = follow_ion(density, te, drop, mass, free_path=path_low)
s_high, time_high, _ = follow_ion(density, te, drop, mass,
                                  free_path=path_high)
assert abs(airy_distance(time_low, path_low) / s_low - 1) < 1e-5
assert abs(airy_distance(time_high, path_high) / s_high - 1) < 1e-5
assert abs(s_low / s - 1) < 0.05
# The limit without inertia is off by somewhat more than one free path,
# about 2 % of the thickness here; the error must fade for shorter paths.
s_drag = drag_limit(path_high)
limit_error = s_drag / s_high - 1
s_short = follow_ion(density, te, drop, mass, free_path=path_high / 10)[0]
short_error = drag_limit(path_high / 10) / s_short - 1
assert abs(limit_error) < 0.03
assert abs(short_error) < 0.01
assert abs(short_error) < abs(limit_error) / 2
equal_pressure = low_pressure * path_low / s

# Secondary-electron to ion charge where half the voltage has been crossed
secondary_ratio = secondary_yield * np.sqrt(m_e / mass)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Sheath-edge density", density, "m^-3")
show("Electron temperature", te, "eV")
show("Sheath voltage", drop, "V")
show("Ion mass number (N2+)", mass / atomic_mass, "")
show("Debye length at edge", debye * 1e3, "mm")
show("Ratio 2V/T", 2 * drop / te, "")
show("(2V/T)^(3/4)", (2 * drop / te) ** 0.75, "")
show("Bohm speed", bohm_speed, "m/s")
show("Ion current density", current, "A/m^2")
show("Child thickness, formula", s * 1e3, "mm")
show("Child thickness, trajectory", s_num * 1e3, "mm")
show("Field at workpiece", wall_field / 1e3, "V/mm")
show("Ion impact speed", impact_speed, "m/s")
show("Ion transit time", transit * 1e6, "microseconds", 3)
show("Thickness with electrons, from drop T", full_one * 1e3, "mm")
show("Thickness with electrons, from 0.1 T", full_tenth * 1e3, "mm")
show("Floating-wall drop", floating, "V", 3)
show("Child thickness with that drop added", s_floating * 1e3, "mm")
show("Flat-sheath estimate 2s", 2 * s * 1e3, "mm")
for diameter in (1, 5, 10, 30):
    verdict = "possible" if diameter * 1e-3 >= d_min else "excluded"
    print(f"Hole {diameter} mm: diameter/s = {diameter*1e-3/s:.3f}, "
          f"plasma core {verdict}")
show("Smallest hole radius / s", radius_ratio, "")
show("Hole radius / core radius at limit", y_min, "")
show("Smallest hole diameter with plasma", d_min * 1e3, "mm")
show("Core radius in 30 mm hole", wide_core * 1e3, "mm")
show("Sheath thickness in 30 mm hole", wide_sheath * 1e3, "mm")
show("Edge density needed for 1 mm hole", needed_density, "m^-3", 3)
show("Beam density at workpiece", beam_density, "m^-3", 3)
show("Axis potential rise in 1 mm hole", hump, "V", 3)
show("Mouth-field decay number", decay_number, "")
show("Mouth-field factor one diameter deep", mouth_factor, "", 2)
show("Gas temperature (rough)", gas_temperature, "K")
show("Charge-exchange cross-section (rough)", cross_section, "m^2")
show("Low pressure", low_pressure * 1e3, "mTorr")
show("Ion free path at low pressure", path_low * 1e3, "mm", 3)
show("Thickness with drag, low pressure", s_low * 1e3, "mm")
show("Pressure where free path equals s", equal_pressure * 1e3, "mTorr", 2)
show("High pressure", high_pressure, "Torr")
show("Ion free path at high pressure", path_high * 1e3, "mm", 2)
show("Thickness with drag, high pressure", s_high * 1e3, "mm", 3)
show("Drag-limit formula, high pressure", s_drag * 1e3, "mm", 3)
show("Error of drag-limit formula there", limit_error * 100, "%", 2)
show("Error at ten times shorter free path", short_error * 100, "%", 2)
show("Secondary yield (rough)", secondary_yield, "")
show("Secondary/ion charge at half voltage", secondary_ratio, "", 2)
print("checks complete")
```

Output:

```
Sheath-edge density: 1e+16 m^-3
Electron temperature: 2 eV
Sheath voltage: 500 V
Ion mass number (N2+): 28
Debye length at edge: 0.1051 mm
Ratio 2V/T: 500
(2V/T)^(3/4): 105.7
Bohm speed: 2625 m/s
Ion current density: 4.206 A/m^2
Child thickness, formula: 5.24 mm
Child thickness, trajectory: 5.24 mm
Field at workpiece: 127.2 V/mm
Ion impact speed: 5.87e+04 m/s
Ion transit time: 0.268 microseconds
Thickness with electrons, from drop T: 5.904 mm
Thickness with electrons, from 0.1 T: 6.608 mm
Floating-wall drop: 9 V
Child thickness with that drop added: 5.311 mm
Flat-sheath estimate 2s: 10.48 mm
Hole 1 mm: diameter/s = 0.191, plasma core excluded
Hole 5 mm: diameter/s = 0.954, plasma core excluded
Hole 10 mm: diameter/s = 1.908, plasma core excluded
Hole 30 mm: diameter/s = 5.725, plasma core possible
Smallest hole radius / s: 2.406
Hole radius / core radius at limit: 3.162
Smallest hole diameter with plasma: 25.22 mm
Core radius in 30 mm hole: 8.287 mm
Sheath thickness in 30 mm hole: 6.713 mm
Edge density needed for 1 mm hole: 6.36e+18 m^-3
Beam density at workpiece: 4.47e+14 m^-3
Axis potential rise in 1 mm hole: 0.506 V
Mouth-field decay number: 2.405
Mouth-field factor one diameter deep: 0.0082
Gas temperature (rough): 700 K
Charge-exchange cross-section (rough): 5e-19 m^2
Low pressure: 1 mTorr
Ion free path at low pressure: 145 mm
Thickness with drag, low pressure: 5.232 mm
Pressure where free path equals s: 28 mTorr
High pressure: 3 Torr
Ion free path at high pressure: 0.048 mm
Thickness with drag, high pressure: 2.8 mm
Drag-limit formula, high pressure: 2.86 mm
Error of drag-limit formula there: 2.2 %
Error at ten times shorter free path: 0.42 %
Secondary yield (rough): 0.1
Secondary/ion charge at half voltage: 0.00044
checks complete
```
